# Thermal Lineshape of a Sharp Threshold in Inelastic Tunnelling Spectroscopy: test program

```python
"""
Thermal lineshape of a sharp vibrational threshold in inelastic tunnelling.
Result under test (u = (eV - hw)/kT, hw = mode energy, dG = conductance step):
  d2I/dV2 = (e dG/kT) [chi((eV-hw)/kT) - chi((eV+hw)/kT)]
  chi(u)  = [(u/2) coth(u/2) - 1] / [2 sinh(u/2)^2]
with full width at half maximum 5.44 kT/e when hw >> kT, for any fixed
occupation n of the mode. Reduced energies below are in units of kT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

STEP = 0.05
ENERGY = np.arange(-100.0, 100.0 + STEP / 2, STEP)


def chi(u):
    u = np.minimum(np.abs(np.asarray(u, dtype=float)), 600.0)
    y = np.maximum(u, 0.02) / 2
    closed = (y / np.tanh(y) - 1) / (2 * np.sinh(y) ** 2)
    return np.where(u < 0.02, 1 / 6 - u**2 / 60, closed)


def transfer(a, b):
    """Integral of f(E-a)[1-f(E-b)] by explicit summation."""
    return STEP * np.sum(expit(a - ENERGY) * expit(ENERGY - b))


def counted_current(v, w, n):
    """Forward minus reverse events, emission and absorption; dG/e = 1."""
    emission = transfer(v, w) - transfer(0.0, w + v)
    absorption = transfer(v, -w) - transfer(0.0, v - w)
    return (1 + n) * emission + n * absorption


def counted_second(v, w, n, h=0.01):
    return (counted_current(v + h, w, n) - 2 * counted_current(v, w, n)
            + counted_current(v - h, w, n)) / h**2


def peak_and_width(func, centre, low, high):
    """Position of the maximum near centre, and full width at half maximum."""
    best = minimize_scalar(lambda x: -float(func(x)), method="bounded",
                           bounds=(centre - 3, centre + 3),
                           options={"xatol": 1e-8})
    top, half = best.x, -best.fun / 2
    left = brentq(lambda x: float(func(x)) - half, low, top)
    right = brentq(lambda x: float(func(x)) - half, top, high)
    return top, right - left


# --- Fermi integral, closed form against explicit sum
for x in (-6.0, -1.0, 0.5, 4.0, 20.0):
    assert abs(transfer(x, 0.0) - x / (1 - np.exp(-x))) < 1e-9

# --- second derivative of the counted current, with overlap and occupation
for w in (3.0, 12.0):
    for v in (0.7, 2.5, w, w + 2.0):
        formula = float(chi(v - w) - chi(v + w))
        for n in (0.0, 0.7, 3.0):
            assert abs(counted_second(v, w, n) - formula) < 3e-6


# --- lineshape as convolution of the two electrodes' thermal kernels
def kernel(x):
    return expit(x) * expit(-x)


for u in (0.0, 0.8, 2.7, 7.0):
    conv = STEP * np.sum(kernel(ENERGY) * kernel(u - ENERGY))
    assert abs(conv - float(chi(u))) < 1e-9
    if u > 0:
        ex = np.exp(u)
        assert abs(conv - ex * ((u - 2) * ex + u + 2) / (ex - 1)**3) < 1e-9
area = STEP * np.sum(chi(ENERGY))
variance = STEP * np.sum(ENERGY**2 * chi(ENERGY))
assert abs(area - 1) < 1e-8
assert abs(variance - 2 * np.pi**2 / 3) < 1e-6
assert np.all(np.diff(chi(np.linspace(0.05, 40, 800))) < 0)

# --- half-height equation against the width read off the counted current
y_half = brentq(lambda y: 6 * (y / np.tanh(y) - 1) - np.sinh(y)**2, 0.5, 3)
width = 4 * y_half
half_counted = counted_second(30.0, 30.0, 0.0) / 2
edges = [brentq(lambda v: counted_second(v, 30.0, 0.0) - half_counted, a, b)
         for a, b in ((22.0, 30.0), (30.0, 38.0))]
width_counted = edges[1] - edges[0]
assert abs(width_counted - width) < 2e-4
assert abs(width - 5.4) < 0.05
kernel_width = 2 * brentq(lambda x: kernel(x) - 1 / 8, 0, 10)
assert abs(kernel_width - 4 * np.arccosh(np.sqrt(2))) < 1e-9


# --- lock-in amplitude a (peak) and Lorentzian mode width g, in kT
def smeared(x, a, g):
    if a > 0:
        theta = (np.arange(200) + 0.5) * np.pi / 200
        shift, weight = a * np.cos(theta), 8 / 3 * np.sin(theta)**4 / 200
    else:
        shift, weight = np.zeros(1), np.ones(1)
    if g > 0:
        angle = ((np.arange(4000) + 0.5) / 4000 - 0.5) * np.pi
        spread = g / 2 * np.tan(angle)
    else:
        spread = np.zeros(1)
    values = chi(x + shift[:, None] + spread[None, :]).mean(axis=1)
    return float(np.dot(weight, values))


def smeared_width(a, g):
    half = smeared(0.0, a, g) / 2
    return 2 * brentq(lambda x: smeared(x, a, g) - half, 0, 60, xtol=1e-7)


phase = (np.arange(128) + 0.5) * 2 * np.pi / 128
amp = 3.0
for u in (0.0, 1.3, 3.5):
    signal = np.array([counted_current(30 + u + amp * np.cos(p), 30.0, 0.0)
                       for p in phase])
    harmonic = 2 * np.mean(signal * np.cos(2 * phase))
    assert abs(harmonic - amp**2 / 4 * smeared(u, amp, 0)) < 1e-8
lor = quad(lambda t: float(chi(1.5 - t)) * 1.0 / np.pi / (t**2 + 1.0),
           -60, 60, points=[0, 1.5], limit=300)[0]
assert abs(lor - smeared(1.5, 0, 2.0)) < 1e-6
mod_factor = 2 * np.sqrt(1 - 2 ** (-2 / 3))
assert abs(smeared_width(25.0, 0) / 25.0 / mod_factor - 1) < 0.05

# --- worked example: rough values, C-H stretch regime in a cold STM
mode_meV, temp_K, cond_nS, step_frac = 360.0, 5.0, 4.0, 0.05
mode_width_meV, barrier_eV, gap_nm = 1.0, 4.5, 0.6
k_meV = const.k / const.e * 1e3
kT = k_meV * temp_K
dG = step_frac * cond_nS
thermal_meV = width * kT
height = dG / (6 * kT * 1e-3)

print(f"FWHM of chi from half-height equation: {width:.5f} kT")
print(f"FWHM read off the counted current: {width_counted:.4f} kT")
print(f"half-height root y: {y_half:.5f}")
print(f"peak value chi(0): {float(chi(0)):.5f}; area: {area:.6f}")
print(f"variance of chi: {variance:.4f} (kT)^2")
print(f"FWHM of one electrode's kernel: {kernel_width:.4f} kT")
print(f"sqrt(2) times that kernel width: {np.sqrt(2)*kernel_width:.4f} kT")
for w in (3.0, 5.0, 10.0):
    top, full = peak_and_width(lambda v: chi(v - w) - chi(v + w),
                               w, 0.0, w + 30)
    print(f"mode at {w:.0f} kT: peak at {top:.4f} kT, FWHM {full:.4f} kT")
print(f"input mode energy: {mode_meV:.0f} meV; temperature: {temp_K:.0f} K")
print(f"input conductance: {cond_nS:.1f} nS; step fraction: {step_frac:.2f}")
print(f"conductance step dG: {dG:.2f} nS")
print(f"kT at 5 K: {kT:.4f} meV; mode energy / kT: {mode_meV/kT:.1f}")
print(f"thermal FWHM at 5 K: {thermal_meV:.3f} mV")
print(f"thermal peak height at 5 K: {height:.2f} nA/V^2")
for t in (77.0, 300.0):
    print(f"thermal FWHM at {t:.0f} K: {width*k_meV*t:.2f} mV; "
          f"mode energy / kT: {mode_meV/(k_meV*t):.2f}")

# --- neglected effects: modulation and mode linewidth
g = mode_width_meV / kT
print(f"lock-in kernel FWHM / peak amplitude: {mod_factor:.4f}")
print(f"lock-in kernel FWHM / rms amplitude: {mod_factor*np.sqrt(2):.4f}")
print(f"rms modulation whose kernel equals thermal FWHM: "
      f"{thermal_meV/(mod_factor*np.sqrt(2)):.3f} mV")
print(f"input mode linewidth: {mode_width_meV:.1f} meV")
print(f"FWHM, thermal + linewidth: {smeared_width(0, g)*kT:.3f} mV")
for rms in (1.0, 5.0):
    a = rms * np.sqrt(2) / kT
    both = smeared_width(a, g) * kT
    root_sum = np.sqrt(thermal_meV**2 + mode_width_meV**2
                       + (mod_factor * a * kT)**2)
    print(f"{rms:.0f} mV rms: FWHM thermal + modulation "
          f"{smeared_width(a, 0)*kT:.3f} mV")
    print(f"{rms:.0f} mV rms: FWHM with linewidth too {both:.3f} mV; "
          f"root-sum-square estimate {root_sum:.3f} mV")
    peak_all = dG / (kT * 1e-3) * smeared(0.0, a, g)
    print(f"{rms:.0f} mV rms: peak height with all three "
          f"{peak_all:.2f} nA/V^2")

# --- neglected effects: elastic background, trapezoidal barrier in WKB
kappa_unit = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9


def log_transmission(E, V):
    rise = (barrier_eV + V - E)**1.5 - (barrier_eV - E)**1.5
    return -4 / 3 * gap_nm * kappa_unit * rise / V


V0 = mode_meV * 1e-3
wkb = quad(lambda z: -2 * kappa_unit * np.sqrt(
    barrier_eV + V0 * (1 - z / gap_nm) - 0.2), 0, gap_nm)[0]
assert abs(wkb - log_transmission(0.2, V0)) < 1e-9


def elastic_current(V):
    ref = log_transmission(V0, V0)
    return quad(lambda E: np.exp(log_transmission(E, V) - ref), 0, V,
                epsabs=1e-13, epsrel=1e-12)[0]


h = 0.01
i_minus, i_mid, i_plus = [elastic_current(V0 + s * h) for s in (-1, 0, 1)]
log_slope = ((i_plus - 2 * i_mid + i_minus) / h**2) / (
    (i_plus - i_minus) / (2 * h))
background = log_slope * cond_nS
print(f"input barrier: {barrier_eV:.1f} eV; gap: {gap_nm:.1f} nm")
print(f"elastic background d2I/dV2 at threshold: {background:.3f} nA/V^2")
print(f"background / thermal peak height: {background/height:.5f}")
print(f"background / peak with 5 mV rms and linewidth: "
      f"{background/peak_all:.4f}")

# --- neglected effects: transmission rising with energy across the line
# Energy slope at fixed bias only. The barrier's bias dependence, left out
# here, nearly cancels the width change: with both, it is about 1e-5.
slope_eV = (log_transmission(V0 + 1e-4, V0)
            - log_transmission(V0 - 1e-4, V0)) / 2e-4


def tilted(u, s):
    f = expit(u - ENERGY)
    return STEP * np.sum(np.exp(s * ENERGY) * f * (1 - f) * (1 - 2 * f)
                         * expit(ENERGY))


flat = peak_and_width(lambda u: tilted(u, 0.0), 0.0, -30, 30)[1]
assert abs(flat - width) < 1e-5
tilt = peak_and_width(lambda u: tilted(u, slope_eV * kT * 1e-3),
                      0.0, -30, 30)[1]
print(f"d ln(transmission)/dE at emitter Fermi level: {slope_eV:.3f} per eV")
print(f"relative width change from that slope alone (nearly cancelled by bias dependence of barrier): {tilt/width-1:.2e}")

# --- neglected effects: pumping of the mode, opposite-polarity peak
excess = width
inelastic_pA = dG * kT * excess / (1 - np.exp(-excess))
rate = inelastic_pA * 1e-12 / const.e
lifetime = const.hbar / (mode_width_meV * 1e-3 * const.e)
print(f"inelastic current one FWHM above threshold: {inelastic_pA:.3f} pA")
print(f"excitation rate there: {rate:.2e} per s")
print(f"mode lifetime if linewidth is all decay: {lifetime*1e12:.3f} ps")
print(f"pumped occupation of the mode: {rate*lifetime:.2e}")
ratio300 = float(chi(2 * mode_meV / (k_meV * 300)) / chi(0))
print(f"opposite-polarity peak at threshold, 300 K, relative: {ratio300:.1e}")
print("all good")
```

Output:

```
FWHM of chi from half-height equation: 5.43917 kT
FWHM read off the counted current: 5.4392 kT
half-height root y: 1.35979
peak value chi(0): 0.16667; area: 1.000000
variance of chi: 6.5797 (kT)^2
FWHM of one electrode's kernel: 3.5255 kT
sqrt(2) times that kernel width: 4.9858 kT
mode at 3 kT: peak at 3.2004 kT, FWHM 4.7184 kT
mode at 5 kT: peak at 5.0095 kT, FWHM 5.3625 kT
mode at 10 kT: peak at 10.0000 kT, FWHM 5.4392 kT
input mode energy: 360 meV; temperature: 5 K
input conductance: 4.0 nS; step fraction: 0.05
conductance step dG: 0.20 nS
kT at 5 K: 0.4309 meV; mode energy / kT: 835.5
thermal FWHM at 5 K: 2.344 mV
thermal peak height at 5 K: 77.36 nA/V^2
thermal FWHM at 77 K: 36.09 mV; mode energy / kT: 54.25
thermal FWHM at 300 K: 140.61 mV; mode energy / kT: 13.93
lock-in kernel FWHM / peak amplitude: 1.2166
lock-in kernel FWHM / rms amplitude: 1.7206
rms modulation whose kernel equals thermal FWHM: 1.362 mV
input mode linewidth: 1.0 meV
FWHM, thermal + linewidth: 2.989 mV
1 mV rms: FWHM thermal + modulation 2.794 mV
1 mV rms: FWHM with linewidth too 3.393 mV; root-sum-square estimate 3.075 mV
1 mV rms: peak height with all three 48.71 nA/V^2
5 mV rms: FWHM thermal + modulation 8.700 mV
5 mV rms: FWHM with linewidth too 9.038 mV; root-sum-square estimate 8.972 mV
5 mV rms: peak height with all three 20.89 nA/V^2
input barrier: 4.5 eV; gap: 0.6 nm
elastic background d2I/dV2 at threshold: 0.855 nA/V^2
background / thermal peak height: 0.01105
background / peak with 5 mV rms and linewidth: 0.0409
d ln(transmission)/dE at emitter Fermi level: 1.479 per eV
relative width change from that slope alone (nearly cancelled by bias dependence of barrier): 1.48e-03
inelastic current one FWHM above threshold: 0.471 pA
excitation rate there: 2.94e+06 per s
mode lifetime if linewidth is all decay: 0.658 ps
pumped occupation of the mode: 1.93e-06
opposite-polarity peak at threshold, 300 K, relative: 1.2e-10
all good
```
